# Dead layer from finite electrode screening

I want the capacitance of a metal/dielectric/metal stack whose electrodes screen charge over a finite depth. The stack is of the Pt/(Ba,Sr)TiO₃/Pt kind. I derive the series term that the electrodes add, then its effect on the apparent permittivity, on the largest capacitance, and on the apparent Curie-Weiss temperature.

## Premises and conventions

The axis $x$ is normal to the film. The left electrode fills $x<0$, the film fills $0<x<t$, and the right electrode fills $x>t$. Every quantity is uniform in the plane. Capacitance $C$, charge $\sigma$ and energy $G$ are per unit area, and $e>0$ is the elementary charge.

1. The film is free of space charge and has relative permittivity $k_b$, the same at every depth.
2. Both electrodes are the same metal. At zero bias each is uniform and neutral up to its surface, and the film contains no field.
3. The mobile electrons in the metal obey a local relation $n(\mu)$ between their density and their chemical potential. This is the Thomas-Fermi premise. I write $g=dn/d\mu$ at the zero-bias value $\mu_0$, at fixed temperature. It counts electrons of both spins per unit energy and volume.
4. Everything in the metal other than the mobile electrons responds linearly, with relative permittivity $\varepsilon_m$.
5. The interfaces carry no sheet charge, and no current flows.
6. The bias is small, so I keep terms of first order in it.

The left electrode is held at potential $V$ deep inside, and the right one at zero. I let $\phi(x)$ be the electrostatic potential with this choice of zero.

## Screening inside one electrode

With no current, the electrochemical potential $\mu(x)-e\phi(x)$ is constant throughout each electrode. Deep in the left electrode it equals $\mu_0-eV$. Hence

$$\mu(x)=\mu_0+e\psi(x),\qquad \psi(x)=\phi(x)-V .$$

To first order the electron density changes by $\delta n=g\,e\,\psi$. Electrons carry charge $-e$, so the mobile charge density is

$$\rho=-e\,\delta n=-e^2g\,\psi .$$

The response described by $\varepsilon_m$ is already contained in the displacement $D=-\varepsilon_0\varepsilon_m\,d\phi/dx$. Gauss's law $dD/dx=\rho$ then gives

$$\frac{d^2\psi}{dx^2}=\frac{\psi}{\lambda^2},\qquad \lambda=\sqrt{\frac{\varepsilon_0\varepsilon_m}{e^2g}} .$$

The general solution is a sum of $e^{x/\lambda}$ and $e^{-x/\lambda}$. The second grows without bound as $x\to-\infty$, where $\psi$ must vanish, so I drop it:

$$\phi(x)=V+A\,e^{x/\lambda}\qquad (x<0).$$

The same argument in the right electrode, where the deep potential is zero, gives

$$\phi(x)=B\,e^{-(x-t)/\lambda}\qquad (x>t).$$

## Matching at the two interfaces

The film has no space charge, so $D$ is constant across it. With no sheet charge at the interfaces, $D$ is also continuous there. I call its value in the film $\sigma$.

On the metal side of $x=0$ the displacement is $-\varepsilon_0\varepsilon_mA/\lambda$. On the metal side of $x=t$ it is $+\varepsilon_0\varepsilon_mB/\lambda$. Setting both equal to $\sigma$ gives

$$A=-\frac{\sigma\lambda}{\varepsilon_0\varepsilon_m},\qquad B=+\frac{\sigma\lambda}{\varepsilon_0\varepsilon_m}.$$

The two parameters of the metal enter these amplitudes through one length,

$$\ell=\frac{\lambda}{\varepsilon_m},\qquad A=-\frac{\sigma\ell}{\varepsilon_0},\qquad B=\frac{\sigma\ell}{\varepsilon_0}.$$

I still have to show that $\sigma$ is the charge on the left electrode. Integrating the mobile charge gives

$$\int_{-\infty}^{0}\rho\,dx=-e^2g\,A\lambda=-\frac{\varepsilon_0\varepsilon_m}{\lambda}A=\sigma .$$

The right electrode carries $-\sigma$ by the same integral with $B$ in place of $A$.

## The series term

The field in the film is $\sigma/(\varepsilon_0k_b)$, so the potential falls by $\sigma t/(\varepsilon_0k_b)$ between its faces. The potential is continuous, with $\phi(0)=V+A$ and $\phi(t)=B$. Therefore

$$V+A-B=\frac{\sigma t}{\varepsilon_0k_b}.$$

Inserting $A$ and $B$,

$$V=\sigma\left(\frac{t}{\varepsilon_0k_b}+\frac{2\ell}{\varepsilon_0}\right).$$

With $C=\sigma/V$ this becomes

$$\boxed{\frac1C=\frac{t}{\varepsilon_0k_b}+\frac{2\ell}{\varepsilon_0}}$$

Each electrode adds the inverse capacitance of a vacuum gap of width $\ell$. The potential decays over $\lambda$, but the equivalent vacuum gap is $\lambda/\varepsilon_m$, because the field inside the metal is reduced by $\varepsilon_m$.

## The same term from the energy

The stored energy gives a second route to the factor $2\ell$. In one electrode $|\psi|=(\sigma\ell/\varepsilon_0)e^{-u/\lambda}$, where $u$ is the depth below the interface. The energy there has two parts.

The field part is

$$\int_0^\infty\frac{\varepsilon_0\varepsilon_m}{2}\left(\frac{d\psi}{du}\right)^2du=\frac{\varepsilon_0\varepsilon_m}{4\lambda}\left(\frac{\sigma\ell}{\varepsilon_0}\right)^2=\frac{\sigma^2\ell}{4\varepsilon_0}.$$

The other part is the free energy of the electrons. Its density $f(n)$ satisfies $df/dn=\mu$ and $d^2f/dn^2=1/g$, so to second order it changes by $\mu_0\,\delta n+\delta n^2/(2g)$. The terms in $\mu_0$ cancel between the electrodes, because electrons gained by one are lost by the other. What remains is

$$\int_0^\infty\frac{e^2g}{2}\psi^2\,du=\frac{\varepsilon_0\varepsilon_m}{2\lambda^2}\,\frac{\lambda}{2}\left(\frac{\sigma\ell}{\varepsilon_0}\right)^2=\frac{\sigma^2\ell}{4\varepsilon_0}.$$

The two parts are equal and add up to $\sigma^2\ell/(2\varepsilon_0)$ per electrode. With the film's energy $\sigma^2t/(2\varepsilon_0k_b)$, the stack stores

$$G=\frac{\sigma^2}{2}\left(\frac{t}{\varepsilon_0k_b}+\frac{2\ell}{\varepsilon_0}\right)=\frac{\sigma^2}{2C},$$

with the same $C$ as before. Had I counted the field energy alone, I would have obtained half of the electrode term.

## Apparent permittivity and thickness dependence

If I assign the whole capacitance to a uniform film of thickness $t$, I define $k_{\rm eff}=Ct/\varepsilon_0$. Then

$$\frac1{k_{\rm eff}}=\frac1{k_b}+\frac{2\ell}{t},\qquad k_{\rm eff}=\frac{k_b}{1+2\ell k_b/t}.$$

For $k_b>0$ the apparent permittivity lies below $k_b$. It falls to half of $k_b$ at the thickness

$$t_{1/2}=2\ell k_b .$$

This thickness grows in proportion to $k_b$, so a given electrode demands a thicker film when the film's permittivity is larger.

For a series of films with the same $k_b$ and $\ell$, a plot of $1/C$ against $t$ is a straight line. Its slope is $1/(\varepsilon_0k_b)$ and its intercept at $t=0$ is $2\ell/\varepsilon_0$. The slope therefore yields $k_b$ free of the electrode term, and the intercept yields $\ell$. The intercept does not separate $\lambda$ from $\varepsilon_m$.

The share of the applied voltage that falls inside the two electrodes is

$$\frac{B-A}{V}=\frac{2\ell C}{\varepsilon_0}=1-\frac{k_{\rm eff}}{k_b}.$$

The relative loss of apparent permittivity is thus the relative loss of voltage across the film.

## The ceiling

For $k_b>0$ the film term in $1/C$ is positive, so

$$C<C_{\max}=\frac{\varepsilon_0}{2\ell}.$$

The capacitance approaches $C_{\max}$ when $t/k_b\to0$, whether I make the film thinner or raise its permittivity. At fixed thickness, the corresponding bound on the apparent permittivity is $t/(2\ell)$.

## Apparent Curie-Weiss temperature

I now add the premise that the whole permittivity of the film follows

$$k_b=\frac{C_{\rm CW}}{T-T_0}\qquad (T>T_0),$$

with $C_{\rm CW}$ and $T_0$ independent of thickness, and $\ell$ independent of temperature. Here $C_{\rm CW}$ is the Curie constant, a temperature. Then

$$\frac1{k_{\rm eff}}=\frac{T-T_0}{C_{\rm CW}}+\frac{2\ell}{t}
=\frac{1}{C_{\rm CW}}\left[T-\left(T_0-\frac{2\ell C_{\rm CW}}{t}\right)\right].$$

The film again appears to follow a Curie-Weiss law, with the same Curie constant and a lower temperature:

$$\boxed{k_{\rm eff}=\frac{C_{\rm CW}}{T-T_0'},\qquad T_0'=T_0-\frac{2\ell C_{\rm CW}}{t}}$$

On a plot of $1/k_{\rm eff}$ against $T$, the electrodes shift the line upward by $2\ell/t$ and leave its slope unchanged.

### What happens at the shifted temperature

To give $T_0'$ a meaning beyond an extrapolated intercept, I need the film's energy below $T_0$ as well. I take the free energy density

$$u(D)=\frac{T-T_0}{2\varepsilon_0C_{\rm CW}}D^2+\frac b4D^4,\qquad b>0,$$

on both sides of $T_0$. Its derivative $E=du/dD$ reproduces the Curie-Weiss permittivity at small $D$. Since $D=\sigma$ in the film, the stack has

$$G(\sigma)=t\,u(\sigma)+\frac{\ell\sigma^2}{\varepsilon_0},\qquad
\left.\frac{d^2G}{d\sigma^2}\right|_{\sigma=0}=\frac{t\,(T-T_0')}{\varepsilon_0C_{\rm CW}}.$$

With the electrodes short-circuited, charge flows until $G$ is minimal. The unpolarised state is therefore stable against a uniform displacement for $T>T_0'$, and it loses this stability at $T_0'$ rather than at $T_0$.

This also settles where the ceiling applies. Since $V=dG/d\sigma$, the second derivative above is $1/C$. At $T=T_0$ it equals $2\ell/\varepsilon_0$, so $C=C_{\max}$. For $T_0'<T<T_0$ the film term is negative and the model gives $C>C_{\max}$. The ceiling thus belongs to the range $T>T_0$, where $k_b$ is positive.

## Comparison with a dead layer inside the film

Suppose instead that the electrodes screen perfectly, but that a layer of thickness $d$ and permittivity $k_i$ replaces film material at each interface. The total thickness stays $t$, so

$$\frac{\varepsilon_0}{C}=\frac{t-2d}{k_b}+\frac{2d}{k_i}
=\frac t{k_b}+2d\left(\frac1{k_i}-\frac1{k_b}\right).$$

At one temperature this matches the electrode term if

$$d=\frac{\ell\,k_ik_b}{k_b-k_i},\qquad k_i<k_b,\quad 2d<t .$$

A single capacitance therefore cannot tell the two causes apart. The temperature dependence differs. If $d$ and $k_i$ do not depend on temperature, the dead layer gives

$$\frac1{k_{\rm eff}}=\frac{t-2d}{t\,C_{\rm CW}}\left[T-T_0+\frac{2d\,C_{\rm CW}}{k_i(t-2d)}\right].$$

The slope against $T$ is now reduced by the factor $1-2d/t$, whereas electrode screening leaves it at $1/C_{\rm CW}$.

## Numerical illustration

I take a model stack of the Pt/(Ba,Sr)TiO₃/Pt kind with a film thickness of 30 nm at 300 K. The electrode is described by an assumed $g$ of 10²³ eV⁻¹ cm⁻³ and an assumed $\varepsilon_m$ of 4. For the film I assume a Curie constant of 10⁵ K and a $T_0$ of 100 K. The results below belong to this model.

First the electrode: the screening length is $\lambda$ = 0.0470 nm, and dividing by $\varepsilon_m$ gives $\ell$ = 0.0118 nm. The film's own permittivity at this temperature is $k_b$ = 500.

The boxed results and their companions then give:

| Quantity | Value |
|---|---|
| Capacitance with perfect screening, $\varepsilon_0k_b/t$ | 14.8 µF/cm² |
| Capacitance with finite screening, $C$ | 10.6 µF/cm² |
| Ceiling, $\varepsilon_0/(2\ell)$ | 37.7 µF/cm² |
| Apparent permittivity, $k_{\rm eff}$ | 359 |
| Thickness at which $k_{\rm eff}=k_b/2$ | 11.8 nm |
| Lowering of the Curie-Weiss temperature | 78.4 K |
| Apparent Curie-Weiss temperature, $T_0'$ | 21.6 K |

For an applied voltage of 10 mV, each electrode takes up 1.41 mV, and the two together take the fraction 0.282 of the total.

To produce the same capacitance with perfectly screening electrodes, a dead layer with an assumed permittivity of 20 would have to be 0.245 nm thick at each interface. The equivalent vacuum gap $\ell$ is smaller than this thickness, since the layer's permittivity exceeds one.